\section*{The Burstein--Moss shift for parabolic bands}

Electrons that fill the bottom of a conduction band block the transitions that would end there. In a crystal with rigid parabolic bands this moves the absorption edge to higher photon energy. The derivation below finds the shift at zero temperature, then the gradual edge at finite temperature. At each stop marked \emph{Predict}, write down your own answer before reading on.

\subsection*{Premises and notation}

Energies are electron energies. The conduction-band edge is $E_c$, the valence-band edge is $E_v$, and $E_g=E_c-E_v>0$. The effective masses $m_e$ of electrons and $m_h$ of holes are both positive, and $m_0$ is the free-electron mass. The derivation uses five premises.

\begin{enumerate}
\item There is one isotropic conduction band and one isotropic valence band, each with twofold spin degeneracy and with its extremum at $k=0$:
\begin{equation}
E_c(k)=E_c+\frac{\hbar^2k^2}{2m_e},\qquad
E_v(k)=E_v-\frac{\hbar^2k^2}{2m_h}.
\label{bands}
\end{equation}
\item Optical transitions are vertical: the electron keeps its wavevector, because the photon wavevector is set to zero.
\item The bands are rigid. Neither doping nor temperature changes $E_g$, $m_e$ or $m_h$, and there are no tail states in the gap.
\item The electrons are in thermal equilibrium with Fermi level $E_F\ge E_c$, and the light is too weak to alter their distribution. The conduction-band density $n$ is fixed.
\item Absorption means net absorption between these two bands. Their optical coupling is nonzero for $k>0$, and neither it nor the optical prefactor depends on the occupations.
\end{enumerate}

\subsection*{Step 1: a photon energy selects a wavevector}

\paragraph{Predict.} An electron is lifted vertically at wavevector $k$. Is the photon energy larger than $E_g$ by the conduction-band kinetic energy alone, or by more?

\paragraph{Answer.} By more, because the electron also starts below the valence-band edge. Subtracting the two energies in (\ref{bands}) gives
\begin{equation}
\hbar\omega=E_c(k)-E_v(k)
=E_g+\frac{\hbar^2k^2}{2}\left(\frac1{m_e}+\frac1{m_h}\right).
\label{vertical}
\end{equation}
Let $\varepsilon=\hbar^2k^2/(2m_e)$ be the height of the final state above $E_c$. Taking $1/m_e$ out of the bracket turns (\ref{vertical}) into
\begin{equation}
\hbar\omega-E_g=(1+r)\,\varepsilon,\qquad r=\frac{m_e}{m_h}.
\label{stretch}
\end{equation}
An energy step in the conduction band therefore appears in the photon energy multiplied by $1+r$. The conduction band supplies the part $\varepsilon$, and the valence band supplies the part $r\varepsilon$.

Equation (\ref{stretch}) also shows that all transitions at one photon energy share the same $\varepsilon$. They differ in the direction of the wavevector and in spin, but not in the energies of their initial and final states.

\subsection*{Step 2: occupation of the two states}

Let $f_v$ and $f_c$ be the occupation probabilities of the initial and final states. An upward transition needs a filled lower state and an empty upper state, so its rate is proportional to $f_v(1-f_c)$. Stimulated emission needs the reverse and is proportional to $f_c(1-f_v)$. By Fermi's golden rule both processes have the same squared matrix element, since the perturbation is Hermitian.

\paragraph{Predict.} Subtract the two rates. What happens to the product $f_vf_c$?

\paragraph{Answer.} It cancels:
\begin{equation}
f_v(1-f_c)-f_c(1-f_v)=f_v-f_c.
\label{net}
\end{equation}
At a fixed photon energy this difference is the same for every contributing transition, by Step 1. It can therefore be taken out of the sum over transitions. If $\alpha_0(\hbar\omega)$ denotes the absorption coefficient for a full valence band and an empty conduction band, then
\begin{equation}
\alpha(\hbar\omega)=\alpha_0(\hbar\omega)\,(f_v-f_c).
\label{alpha}
\end{equation}
No particular shape of $\alpha_0$ has been assumed.

\subsection*{Step 3: fill the conduction band at zero temperature}

At $T=0$ the electrons occupy the states of lowest energy. Since $E_c(k)$ rises with $k$ equally in all directions, the occupied states form a sphere of radius $k_F$.

\paragraph{Predict.} How does $k_F$ depend on the density: as $n$, $n^{1/2}$ or $n^{1/3}$?

\paragraph{Answer.} As $n^{1/3}$, because the number of states grows with the volume of the sphere. Per unit crystal volume there are $2/(2\pi)^3$ states for each unit of wavevector volume, the factor 2 being spin. Hence
\begin{equation}
n=\frac{2}{(2\pi)^3}\int_0^{k_F}4\pi k^2\,dk
=\frac{k_F^3}{3\pi^2},
\qquad k_F=(3\pi^2n)^{1/3}.
\label{kf}
\end{equation}
The Fermi level lies at the energy of the last filled state. Its height above the band edge at $T=0$ is
\begin{equation}
\varepsilon_F=(E_F-E_c)_{T=0}
=\frac{\hbar^2}{2m_e}(3\pi^2n)^{2/3}.
\label{ef}
\end{equation}

\subsection*{Step 4: the shift at zero temperature}

The valence band is full at $T=0$, so $f_v=1$. For $k<k_F$ the final state is also full, and $f_v-f_c=0$. For $k>k_F$ the final state is empty, and $f_v-f_c=1$.

\paragraph{Predict.} At which photon energy does absorption start? Use the height of the last filled state, and remember where the electron starts.

\paragraph{Answer.} The start is at $\varepsilon=\varepsilon_F$. Equation (\ref{stretch}) then gives the edge $E_g+\Delta_0$, with
\begin{equation}
\boxed{\;\Delta_0=(1+r)\,\varepsilon_F
=\frac{\hbar^2}{2}(3\pi^2n)^{2/3}
\left(\frac1{m_e}+\frac1{m_h}\right).\;}
\label{bm}
\end{equation}
This is the Burstein--Moss shift at $T=0$. The second form follows on inserting (\ref{ef}) and using $(1+m_e/m_h)/m_e=1/m_e+1/m_h$.

Two checks test the structure of (\ref{bm}). As $m_h\to\infty$ the valence band becomes flat, $r\to0$, and the shift tends to $\varepsilon_F$. For $m_h=m_e$ the bands curve equally, and the shift is $2\varepsilon_F$.

Solving (\ref{bm}) for the density, with $1/\mu=1/m_e+1/m_h$, gives
\begin{equation}
n=\frac1{3\pi^2}\left(\frac{2\mu\Delta_0}{\hbar^2}\right)^{3/2}.
\label{inverse}
\end{equation}
Within the premises, a shift at zero temperature thus determines the density once both masses are known.

\subsection*{Step 5: the blocking factor at finite temperature}

At $T>0$ the occupations follow the Fermi function $f(E)=1/[1+e^{(E-E_F)/(k_BT)}]$, so $f_c=f(E_c(k))$ and $f_v=f(E_v(k))$.

\paragraph{Predict.} The valence band now contains some thermal holes. Can $f_v$ still be replaced by 1?

\paragraph{Answer.} It can if $k_BT\ll E_g$, and the error has a simple bound. From the Fermi function,
\[
\frac{f_c}{1-f_c}\,\frac{1-f_v}{f_v}
=e^{-[E_c(k)-E_v(k)]/(k_BT)}=e^{-\hbar\omega/(k_BT)}.
\]
Factoring $f_v(1-f_c)$ out of the left-hand side of (\ref{net}) therefore gives
\begin{equation}
f_v-f_c=(1-f_c)\,f_v\left(1-e^{-\hbar\omega/(k_BT)}\right).
\label{factored}
\end{equation}
Write $a=e^{-[E_F-E_v(k)]/(k_BT)}$ and $b=e^{-\hbar\omega/(k_BT)}$. Then $f_v=1/(1+a)\ge1-a$. Since $E_F\ge E_c$, both $E_F-E_v(k)$ and $\hbar\omega$ are at least $E_g$, so neither $a$ nor $b$ exceeds $e^{-E_g/(k_BT)}$. The factor multiplying $1-f_c$ thus satisfies
\[
1\ \ge\ f_v(1-b)\ \ge\ (1-a)(1-b)\ \ge\ 1-2e^{-E_g/(k_BT)}.
\]
To within this relative error,
\begin{equation}
\alpha(\hbar\omega)=\alpha_0(\hbar\omega)\,[1-f(E_c+\varepsilon)],
\qquad \varepsilon=\frac{\hbar\omega-E_g}{1+r}.
\label{block}
\end{equation}

Now let $\zeta=E_F-E_c$ at temperature $T$. Inserting $\varepsilon$ into the Fermi function gives
\begin{equation}
1-f=\frac{1}{1+\exp\left[-\dfrac{\hbar\omega-E_{1/2}}{(1+r)k_BT}\right]},
\qquad E_{1/2}=E_g+(1+r)\zeta.
\label{photon}
\end{equation}
The factor equals $1/2$ at $\hbar\omega=E_{1/2}$. Its thermal width is stretched by the same $1+r$ as its position, because both are conduction-band energies converted by (\ref{stretch}).

\subsection*{Step 6: the Fermi level at fixed density}

The quantity $\zeta$ in (\ref{photon}) must be found from $n$. Replacing $k_F$ in (\ref{kf}) by $\sqrt{2m_e\varepsilon}/\hbar$ gives the density of states lying within $\varepsilon$ of the band edge. Its derivative with respect to $\varepsilon$ is the density of states per unit energy,
\begin{equation}
g(\varepsilon)=\frac1{2\pi^2}
\left(\frac{2m_e}{\hbar^2}\right)^{3/2}\sqrt{\varepsilon}.
\label{dos}
\end{equation}
The condition $n=\int_0^\infty g(\varepsilon)f(E_c+\varepsilon)\,d\varepsilon$ simplifies with $u=\varepsilon/(k_BT)$ and $\eta=\zeta/(k_BT)$. Expressing $n$ through $\varepsilon_F$ by (\ref{ef}) removes the mass and $\hbar$:
\begin{equation}
G(\eta)\equiv\int_0^\infty\frac{\sqrt u\,du}{1+e^{u-\eta}}
=\frac23\left(\frac{\varepsilon_F}{k_BT}\right)^{3/2}.
\label{neutral}
\end{equation}
The integrand increases with $\eta$ at every $u>0$, so (\ref{neutral}) has at most one solution. As $\eta$ runs from $-\infty$ to $\infty$, $G$ runs continuously from 0 to $\infty$, so a solution exists.

\paragraph{Predict.} The crystal is warmed at fixed $n$. Does $\zeta$ rise above $\varepsilon_F$, stay there, or fall below it?

\paragraph{Answer.} It falls below. To see this for $\eta>0$, compare the thermal distribution with a step at $u=\eta$. The step alone contributes $\frac23\eta^{3/2}$. Warming adds electrons above the step and removes them below it, with equal probability $1/(e^v+1)$ at equal distance $v$:
\begin{equation}
G(\eta)=\frac23\eta^{3/2}
+\int_0^\infty\frac{\sqrt{\eta+v}}{e^v+1}\,dv
-\int_0^\eta\frac{\sqrt{\eta-v}}{e^v+1}\,dv.
\label{compare}
\end{equation}
The first integral exceeds the second, because its integrand is larger and its range is longer. Therefore $G(\eta)>\frac23\eta^{3/2}$, and (\ref{neutral}) gives $\eta<\varepsilon_F/(k_BT)$, which means $\zeta<\varepsilon_F$. For $\eta\le0$ the inequality is immediate, since $\varepsilon_F>0$.

As $T\to0$ the Fermi function becomes a step, the count returns to that of Step 3, and $\zeta\to\varepsilon_F$. Equation (\ref{photon}) then becomes a step at $E_g+\Delta_0$, in agreement with (\ref{bm}).

\subsection*{Step 7: define an onset}

The smooth factor in (\ref{photon}) has no sharp threshold of its own, so an onset needs a convention. Choose a positive number $p$ and place the onset where the final state lies $p\,k_BT$ below the Fermi level.

\paragraph{Predict.} What fraction of $\alpha_0$ survives there?

\paragraph{Answer.} With $\varepsilon=\zeta-p\,k_BT$,
\begin{equation}
1-f=1-\frac1{1+e^{-p}}=\frac1{1+e^p}.
\label{fraction}
\end{equation}
The convention adopted here is $p=4$, for which the surviving fraction is 0.0180. Equation (\ref{stretch}) converts the position into a photon energy:
\begin{equation}
\boxed{\;E_{\mathrm{on}}=E_g+(1+r)\,(E_F-E_c-4k_BT).\;}
\label{onset}
\end{equation}
This requires $E_F-E_c>4k_BT$, so that the chosen final state lies inside the conduction band. The factor $1-f$ rises with photon energy, so between $E_g$ and $E_{\mathrm{on}}$ it is smaller than the stated fraction.

The number 4 thus marks a chosen level of the blocking factor. Choosing $p=0$ instead would mark the half-way point $E_{1/2}$. At $T=0$ every fixed $p$ gives the same edge, $E_g+\Delta_0$.

\subsection*{Numerical illustration: ZnO:Al}

Take ZnO:Al with a conduction-electron density $n=$ 4 × 10²⁰ cm$^{-3}$, first at $T=0$ and then at 300 K. The compiled values for ZnO are $E_g=$ 3.44 eV (Miglio 2020) and $m_e=$ 0.24\,$m_0$ (Karazhanov 2005). The hole mass is an assumed parameter, $m_h=$ 0.8\,$m_0$. The results therefore belong to this rigid-band model, which keeps the same gap and masses at both temperatures.

\paragraph{Predict.} Which is larger: the filling energy $\varepsilon_F$ or the shift $\Delta_0$? By what factor?

\paragraph{Answer.} The shift is larger, by the factor $1+r=$ 1.30. Equations (\ref{kf}), (\ref{ef}) and (\ref{bm}) give, in turn,
\begin{itemize}
\item $k_F=$ 2.28 nm$^{-1}$;
\item $\varepsilon_F=$ 0.8248 eV;
\item $\Delta_0=$ 1.072 eV.
\end{itemize}
The zero-temperature edge of the model is $E_g+\Delta_0=$ 4.512 eV.

At 300 K the thermal energy is $k_BT=$ 0.0259 eV. The error bound $2e^{-E_g/(k_BT)}$ is below $10^{-50}$, so the valence band may be treated as full. Solving (\ref{neutral}) numerically gives $\zeta=$ 0.8242 eV, slightly below $\varepsilon_F$ as Step 6 requires. This also exceeds $4k_BT$, so the onset formula applies:
\[
E_{\mathrm{on}}=\mbox{4.377}\ \mathrm{eV}.
\]
The onset lies 0.135 eV below the zero-temperature edge. At the photon energy of that former edge, the blocking factor at 300 K is 0.506. It exceeds one half because $\zeta<\varepsilon_F$.